# What is the smallest model with a U-shaped gap-state density and midgap neutrality?

**Question.** I am reading about interface traps on a semiconductor modelled by a nearly-free-electron gap of half-width $V$ at the zone edge. A disordered boundary is said to give the density $1/(2\pi\sqrt{V^2-e^2})$, with the neutrality level at the branch point. Is there a model with a handful of sites where I can solve for the levels, count the electrons and see both statements come out? I would also like numbers.

---

**Answer.** Three sites are enough. Their middle level has the same energy–phase law as the surface state of the nearly-free-electron crystal, and averaging over the phase gives the U.

**Conventions.** Energies $e$ are measured from midgap, $V>0$, and electrons are non-interacting and counted for one spin direction. The surface wave vector is fixed, so the motion is one-dimensional. "Branch point" means the energy where the two branches $e(\kappa)$ in the gap meet, $\kappa$ being the decay constant of the amplitude.

## The three-site model

Take sites A–B–A with site energies $\Delta,-\Delta,\Delta$ and couplings $t_1,t_2$:

$$
H(\chi)=\begin{pmatrix}\Delta&t_1&0\\ t_1&-\Delta&t_2\\ 0&t_2&\Delta\end{pmatrix},\qquad
\Delta=V\cos\chi,\quad t_{1,2}=t\mp\frac V2\sin\chi,\quad t>\frac V2 .
$$

The angle $\chi$ says where the chain is cut relative to its modulation. The repeated A–B cell, of length $d$, has the bands

$$E=\pm\sqrt{\Delta^2+t_1^2+t_2^2+2t_1t_2\cos kd}.$$

Their edges lie at $kd=\pi$, where $E^2=\Delta^2+(t_2-t_1)^2=V^2$. The bulk gap therefore has the half-width $V$ for every $\chi$.

The vector $(t_2,0,-t_1)$ is an eigenvector of $H$, because the two contributions on B cancel. Its energy is

$$e=V\cos\chi .$$

The other two levels are $\pm\sqrt{V^2+2t^2-(V^2/2)\sin^2\chi}$, which lie outside the gap because $t>V/2$.

Adding cells on the right leaves this energy unchanged: the A amplitudes continue with the factor $-t_1/t_2$ per cell, and the B amplitudes stay zero. On a half-infinite chain the state is bound to the left end if $t_1<t_2$, that is, if $\sin\chi>0$. It is the single gap state there, since a decaying Bloch wave meets the condition of a missing B site before the first A when its B amplitude vanishes.

## The U shape

Let $\chi$ be uniform on $[0,2\pi)$. Half of the phases, $0<\chi<\pi$, bind a state to the left end. For these $\chi=\arccos(e/V)$, so the density per end is

$$
D(e)=\frac1{2\pi}\left|\frac{d\chi}{de}\right|=\frac{1}{2\pi\sqrt{V^2-e^2}},\qquad \int_{-V}^{V}D\,de=\frac12 .
$$

The minimum is at $e=0$. The middle half of the gap, $|e|<V/2$, holds one third of the gap states.

## The neutrality level

Give each site a background charge of $+\tfrac12$ elementary charge, so that a bulk with a full lower band is neutral. Let $S=\mathrm{diag}(1,-1,1)$ reverse the sign on B. Then

$$S\,H(\chi)\,S=-H(\pi-\chi).$$

Each level $e$ at phase $\chi$ thus has a partner $-e$ at phase $\pi-\chi$ with the same site densities. With the Fermi level at $E_F=0$, the states filled at $\pi-\chi$ have the densities of those empty at $\chi$. By completeness, the occupations of a site at the two phases add up to 1. The phase average is $\tfrac12$ on every site, which cancels the background. The same sign change works for a chain of any length.

For $|E_F|<V$ at zero temperature, moving $E_F$ away from midgap changes the occupation of the middle level alone. Reversing the three-site chain turns $\chi$ into $-\chi$, so both ends carry the same average charge. With $q$ the elementary charge, each end has

$$
Q(E_F)=-q\int_0^{E_F}D\,de=-\frac{q}{2\pi}\arcsin\frac{E_F}{V}.
$$

This vanishes at $E_F=0$ and at no other energy in the gap.

## Comparison with the nearly-free-electron crystal

Let the crystal fill $z>0$ with potential $V(e^{2ik_0z}+e^{-2ik_0z})$. Keep two waves, $\psi=a(z)e^{ik_0z}+b(z)e^{-ik_0z}$, and terms linear in the distance from the zone edge $k_0$:

$$-i\hbar v\,a'+Vb=e\,a,\qquad i\hbar v\,b'+Va=e\,b,\qquad v=\hbar k_0/m .$$

Inserting $a=e^{i\phi-\kappa z}$ and $b=e^{-i\phi-\kappa z}$ gives

$$
\cos2\phi=\frac eV,\qquad \kappa=\frac{m}{\hbar^2k_0}\sqrt{V^2-e^2},\qquad 0<2\phi<\pi .
$$

A boundary that fixes the standing wave as $\cos(k_0z+\theta)$ at $z=0$ binds a state when $\phi=\theta$ modulo $\pi$. With $\chi=2\theta$ this is the three-site law, and a uniform $\theta$ gives the same $D(e)$, including the prefactor.

The branches $e=\pm\sqrt{V^2-(\hbar v\kappa)^2}$ meet at $e=0$, where $\kappa$ is largest. The branch point therefore coincides with the neutrality level found by counting.

The two models differ in the decay constant. In the chain $e^{-\kappa d}=t_1/t_2$, hence

$$
\kappa_{\rm chain}=\frac2d\,\mathrm{artanh}\frac{\sqrt{V^2-e^2}}{2t}\;\longrightarrow\;\frac{\sqrt{V^2-e^2}}{td}\qquad (V/t\to0).
$$

This limit is the nearly-free-electron result if $td=\hbar v$ and $k_0=\pi/d$.

## Numbers

I use a model semiconductor surface with an assumed half-gap $V$ = 0.6 eV, an assumed period $d$ = 0.31 nm and the free-electron mass. They give $k_0$ = 10.1 nm⁻¹ and, from $td=\hbar v$, $t$ = 2.49 eV.

| $\chi$ | $e$ (eV) | $D$ (eV⁻¹ per end) | $\kappa$, two waves (nm⁻¹) | $\kappa$, chain (nm⁻¹) |
|---|---|---|---|---|
| $\pi/6$ | 0.520 | 0.531 | 0.388 | 0.389 |
| $\pi/3$ | 0.300 | 0.306 | 0.673 | 0.675 |
| $\pi/2$ | 0 | 0.265 | 0.777 | 0.781 |

Replacing $\chi$ by $\pi-\chi$ reverses the sign of $e$ and leaves the other columns unchanged. At midgap the chain's $\kappa$ is 1.0049 times the two-wave value.

For an interface, assume $N$ = 10¹² cm⁻² independent boundary channels with uniformly distributed phases. The trap density at midgap is

$N D(0)$ = 2.65 × 10¹¹ eV⁻¹ cm⁻².

Raising $E_F$ to 0.2 eV above midgap adds 5.41 × 10¹⁰ electrons per cm².

If a surface potential $\psi$ shifts the levels so that $E_F=q\psi$ from midgap, the steady-state trap capacitance per area at zero temperature is

$$C_{\rm it}=-N\frac{dQ}{d\psi}=q^2N\,D(E_F).$$

At midgap it equals 4.25 × 10⁻⁴ F/m². It has its minimum there, so in this model the neutrality level is also the energy of least trap capacitance.